# Why confinement erodes the hole-mobility gain of tensile (001) silicon: a numerical check

```python
"""Why the hole-mobility gain of biaxially tensile (001) Si fades at high field.

Result under test: tension puts the light-hole (LH, m_J=1/2 along z) ladder
below the heavy-hole (HH, m_J=3/2) ladder in hole energy; confinement by a
vertical field F pushes LH back up, so the splitting S = E_HH1 - E_LH1 obeys
  S(F) ~ S0 - a1 (T0 F^2)^(1/3) (gL^(1/3) - gH^(1/3))
and the phonon-limited mobility gain also shrinks as F grows.
Symbols: T0 = hbar^2/2m0, gL and gH inverse masses along z (units 1/m0),
a1 = minus the first Airy zero, Q = strain energy (X,Y orbitals +Q, Z -2Q),
delta = spin-orbit splitting. Energies in eV, lengths in nm, F in eV/nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy, expit

T0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
HBAR = sc.hbar / sc.e
KB = sc.k / sc.e
A1 = -ai_zeros(1)[0][0]
AIP = ai_zeros(1)[3][0]

# Rough typical silicon values
LUTT = (4.285, 0.339, 1.446)
DELTA = 0.044
B_DEF = 2.1                    # |b|, eV
C_RATIO = 64.0 / 166.0         # C12/C11
RHO_M, V_SOUND = 2329.0, 9000.0
XI_AC, DTK, HW = 10.0, 130.0, 0.063   # eV, eV/nm, eV
EPS_SI, EPS_OX = 11.7, 3.9
N_DEP = 0.01                   # depletion charge, 1/nm^2
ROUGH_H, ROUGH_L = 0.3, 1.0    # interface rms height, correlation length
OX_BARRIER, OX_MASS = 4.5, 0.4
STRAIN, F_LOW, F_HIGH = 0.008, 0.02, 0.10
Q_PER_STRAIN = B_DEF * (1 + 2 * C_RATIO)

# Angular momentum matrices in the orbital (X,Y,Z) and spin spaces
LEVI = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    LEVI[i, j, k], LEVI[i, k, j] = 1, -1
SIG = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
I2, I3, I6 = np.eye(2), np.eye(3), np.eye(6)
L_DOT_SIG = sum(np.kron(-1j * LEVI[i], SIG[i]) for i in range(3))
JZ = np.kron(-1j * LEVI[2], I2) + 0.5 * np.kron(I3, SIG[2])
JZ2 = JZ @ JZ


def envelope(width, nb):
    """Matrices of kz^2, kz and z between the sine functions of a box."""
    n = np.arange(1, nb + 1)
    m, c = n[:, None], n[None, :]
    odd = (m + c) % 2 == 1
    gap = np.where(odd, m * m - c * c, 1)
    kz = -1j * np.where(odd, 4 * m * c / (width * gap), 0.0)
    z = np.where(odd, -8 * width * m * c / (np.pi * gap)**2, 0.0)
    return np.diag((n * np.pi / width)**2), kz, z + np.eye(nb) * width / 2


def local_part(q, delta):
    """Strain plus spin-orbit energy (6x6), J=3/2 at zero without strain."""
    return (np.kron(np.diag([q, q, -2 * q]), I2)
            + delta / 3 * (I6 - L_DOT_SIG))


def static_h(q, vmat, kz2, lutt=LUTT, delta=DELTA):
    """Hamiltonian at zero in-plane wave vector."""
    big, small = lutt[0] + 4 * lutt[1], lutt[0] - 2 * lutt[1]
    mass = np.kron(np.diag([small, small, big]), I2)
    one = np.eye(len(kz2))
    return (T0 * np.kron(mass, kz2) + np.kron(local_part(q, delta), one)
            + np.kron(I6, vmat))


def splitting(q, vmat, kz2, delta=DELTA):
    """E_HH1 - E_LH1; a large penalty on J_z^2 selects each ladder."""
    h = static_h(q, vmat, kz2, LUTT, delta)
    one = np.eye(len(kz2))
    lh = eigh(h + 5 * np.kron(JZ2 - I6 / 4, one), eigvals_only=True,
              subset_by_index=[0, 0])[0]
    hh = eigh(h + 5 * np.kron(9 * I6 / 4 - JZ2, one), eigvals_only=True,
              subset_by_index=[0, 0])[0]
    return hh - lh


def triangle(field, nb=30):
    width = 9 * (T0 * LUTT[0] / field)**(1 / 3)
    kz2, _, z = envelope(width, nb)
    return field * z, kz2


# ---------- Strain alone: closed formula against diagonalisation ----------
def bulk_formula(q):
    root = np.sqrt(DELTA**2 + 2 * DELTA * q + 9 * q * q)
    return 0.5 * (3 * q - DELTA + root), 0.5 + (DELTA + 9 * q) / (6 * root)


q_strain = STRAIN * Q_PER_STRAIN
s_bulk, z_weight = bulk_formula(q_strain)
levels, vecs = np.linalg.eigh(local_part(q_strain, DELTA))
assert abs((levels[2] - levels[0]) - s_bulk) < 1e-10
assert abs(np.sum(abs(vecs[4:, 0])**2) - z_weight) < 1e-10

# ---------- Strain and confinement: splitting and crossing strain ----------
g_heavy = LUTT[0] - 2 * LUTT[1]
g_light0 = LUTT[0] + 2 * LUTT[1]
g_light = z_weight * (LUTT[0] + 4 * LUTT[1]) + (1 - z_weight) * g_heavy


def split_formula(field):
    return s_bulk - A1 * (T0 * field**2)**(1 / 3) * (
        g_light**(1 / 3) - g_heavy**(1 / 3))


def crossing_formula(field):
    return 0.5 * A1 * (T0 * field**2)**(1 / 3) * (
        g_light0**(1 / 3) - g_heavy**(1 / 3)) / Q_PER_STRAIN


def crossing_numeric(field, delta=DELTA):
    vmat, kz2 = triangle(field)
    root = brentq(lambda q: splitting(q, vmat, kz2, delta), 0, 0.06,
                  xtol=1e-7)
    return root / Q_PER_STRAIN


fields = (0.02, 0.05, 0.10)
split_num = [splitting(q_strain, *triangle(f)) for f in fields]
split_free = [splitting(0.0, *triangle(f)) for f in fields]
assert s_bulk > split_num[0] > split_num[1] > split_num[2]
for f, s in zip(fields, split_num):
    assert abs(s - split_formula(f)) < 0.003   # LH/split-off coupling left out
cross = {f: crossing_numeric(f) for f in (F_LOW, F_HIGH)}
for f in cross:
    assert abs(crossing_numeric(f, 5.0) / crossing_formula(f) - 1) < 0.01
    assert abs(cross[f] / crossing_formula(f) - 1) < 0.08


# ---------- Subbands over the in-plane wave vector and transport ----------
D_E, N_E = 0.003, 120


def subbands(strain, field, lutt=LUTT, delta=DELTA,
             nb=20, n_rad=20, n_ang=5, n_st=28):
    """States, energy-resolved weights and density overlaps of a well."""
    ell = (T0 * lutt[0] / field)**(1 / 3)
    width = 0.16 / field + (A1 + 2) * ell
    kz2, kz, z = envelope(width, nb)
    h0 = static_h(strain * Q_PER_STRAIN, field * z, kz2, lutt, delta)
    big, small = lutt[0] + 4 * lutt[1], lutt[0] - 2 * lutt[1]
    cross_n = 6 * lutt[2]
    one = np.eye(nb)
    pair = np.zeros((3, 3, 3))
    for c, (a, b) in enumerate(((0, 2), (1, 2), (0, 1))):
        pair[c, a, b] = pair[c, b, a] = cross_n
    lin_x = T0 * np.kron(np.kron(pair[0], I2), kz)
    lin_y = T0 * np.kron(np.kron(pair[1], I2), kz)
    xx = T0 * np.kron(np.kron(np.diag([big, small, small]), I2), one)
    yy = T0 * np.kron(np.kron(np.diag([small, big, small]), I2), one)
    xy = T0 * np.kron(np.kron(pair[2], I2), one)
    n_z = 48
    grid = (np.arange(n_z) + 0.5) * width / n_z
    sines = np.sqrt(2 / width) * np.sin(
        np.outer(grid, np.arange(1, nb + 1)) * np.pi / width)
    edges = 4.0 * (np.arange(n_rad + 1) / n_rad)**1.4
    n_sub = 100
    en, weight, scale, v2, dens, zshare = [], [], [], [], [], []
    for lo, hi in zip(edges[:-1]**2, edges[1:]**2):
        k = np.sqrt((lo + hi) / 2)
        u = lo + (np.arange(n_sub) + 0.5) * (hi - lo) / n_sub
        area = (hi - lo) / n_sub / 2 * 2 * np.pi / n_ang / (2 * np.pi)**2
        for phi in (np.arange(n_ang) + 0.5) * np.pi / 4 / n_ang:
            kx, ky = k * np.cos(phi), k * np.sin(phi)
            h = (h0 + kx * lin_x + ky * lin_y + kx * kx * xx
                 + ky * ky * yy + kx * ky * xy)
            e, vec = eigh(h, subset_by_index=[0, n_st - 1],
                          overwrite_a=True, check_finite=False)
            dx = lin_x + 2 * kx * xx + ky * xy
            dy = lin_y + 2 * ky * yy + kx * xy
            vx = np.sum(vec.conj() * (dx @ vec), axis=0).real
            vy = np.sum(vec.conj() * (dy @ vec), axis=0).real
            slope = vx * np.cos(phi) + vy * np.sin(phi)
            en.append(e[:, None] + slope[:, None] * (u - k * k) / (2 * k))
            weight.append(np.full((n_st, n_sub), area / D_E))
            scale.append(np.tile(u / k**2, (n_st, 1)))
            v2.append(vx**2 + vy**2)
            parts = vec.reshape(6, nb, n_st)
            dens.append(np.sum(abs(sines @ parts)**2, axis=0).T)
            zshare.append(np.sum(abs(parts[4:])**2, axis=(0, 1)))
    en, weight, scale = map(np.concatenate, (en, weight, scale))
    v2, dens, zshare = map(np.concatenate, (v2, dens, zshare))
    cell = ((en - en.min()) / D_E).astype(int)
    ok = cell < N_E
    flat = (np.arange(len(en))[:, None] * N_E + cell)[ok]
    size = len(en) * N_E
    w = np.bincount(flat, weight[ok], size).reshape(-1, N_E)
    wv = np.bincount(flat, (weight * scale)[ok], size).reshape(-1, N_E)
    wv *= v2[:, None] / 2
    overlap = dens @ (dens.T @ w) * width / n_z
    return w, wv, overlap, zshare, field


def acoustic(temp):
    stiff = RHO_M * V_SOUND**2 / sc.e * 1e-27
    return 2 * np.pi / HBAR * XI_AC**2 * KB * temp / stiff


def transport(states, density=1e-6, temp=300.0, rough=False, optical=True):
    """Mobility (cm2/Vs), conductivity mass (m0), time (fs), Z share."""
    w, wv, overlap, zshare, field = states
    kt = KB * temp
    e = (np.arange(N_E) + 0.5) * D_E
    dos = w.sum(axis=0)
    ef = brentq(lambda x: np.sum(dos * expit((x - e) / kt)) * D_E
                - density, -1.0, 0.6)
    f = expit((ef - e) / kt)
    empty = expit((e - ef) / kt)
    half = overlap / 2                     # final states of one spin
    rate = acoustic(temp) * half
    if optical:
        omega = HW / HBAR
        c_op = (np.pi * (DTK * sc.e * 1e9)**2 / (RHO_M * omega)
                / sc.e * 1e27)
        n_ph = 1 / np.expm1(HW / kt)
        s = round(HW / D_E)
        jump = np.zeros_like(half)
        jump[:, :-s] += n_ph * half[:, s:] * empty[s:]
        jump[:, s:] += (n_ph + 1) * half[:, :-s] * empty[:-s]
        rate = rate + c_op * jump / empty
    if rough:
        power = np.pi * (ROUGH_H * ROUGH_L * field)**2
        rate = rate + 2 * np.pi / HBAR * power * dos / 2
    window = f * empty / kt
    holes = np.sum(dos * f) * D_E
    inv = np.sum(wv * window) * D_E / holes
    drift = np.sum(wv * window / np.maximum(rate, 1.0)) * D_E / holes
    share = np.sum(w * f * zshare[:, None]) * D_E / holes
    return (drift / HBAR**2 * 1e-14, 2 * T0 / inv, drift / inv * 1e15, share)


# Transport code against a closed result: parabolic band, acoustic phonons
simple = subbands(0.0, F_HIGH, (LUTT[0], 0.0, 0.0), 0.0)
mu_code = transport(simple, optical=False)[0]
ell = (T0 * LUTT[0] / F_HIGH)**(1 / 3)
form = quad(lambda x: (airy(x - A1)[0] / AIP)**4, 0, 12)[0] / ell
dos_flat = 6 / (4 * np.pi * T0 * LUTT[0])
tau_exact = 1 / (acoustic(300.0) * dos_flat / 2 * form)
mu_exact = tau_exact * 2 * T0 * LUTT[0] / HBAR**2 * 1e-14
assert abs(mu_code / mu_exact - 1) < 0.02

e_c = cross[F_HIGH]
cases = {}
for f in (F_LOW, F_HIGH):
    for name, strain in (("none", 0.0), ("cross", e_c), ("full", STRAIN)):
        cases[f, name] = subbands(strain, f)
cases[F_HIGH, "sum"] = subbands(STRAIN + e_c, F_HIGH)
base = {key: transport(st) for key, st in cases.items()}


def gain(field, **options):
    return (transport(cases[field, "full"], **options)[0]
            / transport(cases[field, "none"], **options)[0])


g_low, g_high = gain(F_LOW), gain(F_HIGH)
g_restored = base[F_HIGH, "sum"][0] / base[F_HIGH, "cross"][0]
assert g_low > g_high                 # the gain fades with field
assert g_restored > g_high            # larger when counted from the crossing strain

fine = subbands(0.0, F_LOW, nb=24, n_rad=30, n_ang=7, n_st=32)
mesh_change = transport(fine)[0] / base[F_LOW, "none"][0] - 1
assert abs(mesh_change) < 0.10        # finite mesh, basis and subband number

# ---------- Sizes of neglected effects ----------
PER_CHARGE = sc.e / (sc.epsilon_0 * EPS_SI) * 1e9
holes = {f: 2 * (f / PER_CHARGE - N_DEP) for f in (F_LOW, F_HIGH)}
ox_field = (PER_CHARGE * EPS_SI / EPS_OX) * (N_DEP + holes[F_HIGH])

box, nb, n_z = 14.0, 30, 400
kz2, _, zmat = envelope(box, nb)
dz = box / n_z
zg = (np.arange(n_z) + 0.5) * dz
sines = np.sqrt(2 / box) * np.sin(
    np.outer(zg, np.arange(1, nb + 1)) * np.pi / box)
vmat = F_HIGH * zmat
for _ in range(20):
    h = static_h(q_strain, vmat, kz2)
    h = h + 5 * np.kron(JZ2 - I6 / 4, np.eye(nb))
    vec = eigh(h, subset_by_index=[0, 0])[1].reshape(6, nb)
    rho = np.sum(abs(vec @ sines.T)**2, axis=0)
    inside = np.cumsum(rho) * dz - rho * dz / 2
    local_f = PER_CHARGE * (N_DEP + holes[F_HIGH] * (1 - inside))
    pot = np.cumsum(local_f) * dz - local_f * dz / 2
    vmat_new = sines.T @ (pot[:, None] * sines) * dz
    change = np.max(abs(vmat_new - vmat))
    vmat = 0.5 * (vmat + vmat_new)
assert change < 1e-3
s_hartree = splitting(q_strain, vmat, kz2)
decay = np.sqrt(OX_MASS * OX_BARRIER / T0)
leak = F_HIGH * OX_MASS * (g_light - g_heavy) / decay

# ---------- Output ----------
print(f"Luttinger parameters: {LUTT}; spin-orbit {DELTA*1e3:.0f} meV")
print(f"|b| = {B_DEF} eV; C12/C11 = {C_RATIO:.3f}; T0 = {T0:.5f} eV nm2")
print(f"Phonons: {XI_AC} eV, {DTK/100:.1f}e9 eV/cm, {HW*1e3:.0f} meV")
print(f"Density {RHO_M:.0f} kg/m3; sound speed {V_SOUND:.0f} m/s")
print(f"Strain {STRAIN*100:.2f} %; Q = {q_strain*1e3:.2f} meV")
print(f"Zero-field splitting S0 = {s_bulk*1e3:.1f} meV")
print(f"Z weight of strained LH = {z_weight:.3f}; a1 = {A1:.4f}")
print(f"z masses (m0): HH {1/g_heavy:.3f}, LH unstrained "
      f"{1/g_light0:.3f}, LH strained {1/g_light:.3f}")
for f, s, s0 in zip(fields, split_num, split_free):
    print(f"F={f*10:.1f} MV/cm: S strained {s*1e3:.1f} (formula "
          f"{split_formula(f)*1e3:.1f}), unstrained {s0*1e3:.1f} meV")
for f in cross:
    print(f"Crossing strain at {f*10:.1f} MV/cm: {cross[f]*100:.3f} % "
          f"(formula {crossing_formula(f)*100:.3f} %)")
print(f"Parabolic test mobility: code {mu_code:.1f}, "
      f"closed form {mu_exact:.1f} cm2/Vs")
label = {"none": 0.0, "cross": e_c, "full": STRAIN, "sum": STRAIN + e_c}
print("Base case, 300 K, phonons only, non-degenerate:")
for (f, name), (mu, mass, tau, share) in base.items():
    print(f"F={f*10:.1f} MV/cm, strain {label[name]*100:.3f} %: mu {mu:.0f} "
          f"cm2/Vs, mass {mass:.3f} m0, time {tau:.0f} fs, Z {share:.2f}")
print(f"Gain at {STRAIN*100:.1f} %: low field {g_low:.2f}, "
      f"high field {g_high:.2f}")
print(f"High-field gain from equal strain added at the crossing: {g_restored:.2f}")
gc = [base[f, "cross"][0] / base[f, "none"][0] for f in (F_LOW, F_HIGH)]
print(f"Gain at strain {e_c*100:.3f} %: low field {gc[0]:.2f}, "
      f"high field {gc[1]:.2f}")
print(f"Mobility change on finer mesh and basis: {mesh_change*100:.1f} %")
print(f"Depletion charge {N_DEP*100:.1f}e12 /cm2; holes: low "
      f"{holes[F_LOW]*100:.2f}e12, high {holes[F_HIGH]*100:.2f}e12 /cm2")
print(f"Roughness: height {ROUGH_H} nm, correlation length {ROUGH_L} nm")
print("Gain with one neglected effect added (low field, high field):")
print(f"  375 K: {gain(F_LOW, temp=375.0):.2f}, "
      f"{gain(F_HIGH, temp=375.0):.2f}")
print(f"  degenerate holes: {gain(F_LOW, density=holes[F_LOW]):.2f}, "
      f"{gain(F_HIGH, density=holes[F_HIGH]):.2f}")
print(f"  rough interface: {gain(F_LOW, rough=True):.2f}, "
      f"{gain(F_HIGH, rough=True):.2f}")
both = [gain(f, density=holes[f], rough=True) for f in (F_LOW, F_HIGH)]
print(f"  degenerate and rough: {both[0]:.2f}, {both[1]:.2f}")
print(f"High-field S with self-consistent field: {s_hartree*1e3:.1f} meV")
print(f"Oxide barrier {OX_BARRIER} eV, oxide mass {OX_MASS} m0")
print(f"Oxide penetration raises high-field S by about {leak*1e3:.1f} meV")
print(f"Oxide field at the high-field point: {ox_field*10:.1f} MV/cm")
print("OK")
```

Output:

```
Luttinger parameters: (4.285, 0.339, 1.446); spin-orbit 44 meV
|b| = 2.1 eV; C12/C11 = 0.386; T0 = 0.03810 eV nm2
Phonons: 10.0 eV, 1.3e9 eV/cm, 63 meV
Density 2329 kg/m3; sound speed 9000 m/s
Strain 0.80 %; Q = 29.75 meV
Zero-field splitting S0 = 78.6 meV
Z weight of strained LH = 0.964; a1 = 2.3381
z masses (m0): HH 0.277, LH unstrained 0.201, LH strained 0.180
F=0.2 MV/cm: S strained 64.8 (formula 64.7), unstrained -8.6 meV
F=0.5 MV/cm: S strained 53.4 (formula 53.1), unstrained -13.8 meV
F=1.0 MV/cm: S strained 39.0 (formula 38.1), unstrained -18.3 meV
Crossing strain at 0.2 MV/cm: 0.130 % (formula 0.134 %)
Crossing strain at 1.0 MV/cm: 0.378 % (formula 0.392 %)
Parabolic test mobility: code 693.6, closed form 693.7 cm2/Vs
Base case, 300 K, phonons only, non-degenerate:
F=0.2 MV/cm, strain 0.000 %: mu 62 cm2/Vs, mass 0.684 m0, time 24 fs, Z 0.31
F=0.2 MV/cm, strain 0.378 %: mu 63 cm2/Vs, mass 0.775 m0, time 28 fs, Z 0.51
F=0.2 MV/cm, strain 0.800 %: mu 129 cm2/Vs, mass 0.677 m0, time 50 fs, Z 0.71
F=1.0 MV/cm, strain 0.000 %: mu 44 cm2/Vs, mass 0.684 m0, time 17 fs, Z 0.24
F=1.0 MV/cm, strain 0.378 %: mu 32 cm2/Vs, mass 0.858 m0, time 15 fs, Z 0.45
F=1.0 MV/cm, strain 0.800 %: mu 49 cm2/Vs, mass 0.878 m0, time 25 fs, Z 0.67
F=1.0 MV/cm, strain 1.178 %: mu 76 cm2/Vs, mass 0.806 m0, time 35 fs, Z 0.79
Gain at 0.8 %: low field 2.10, high field 1.13
High-field gain from equal strain added at the crossing: 2.39
Gain at strain 0.378 %: low field 1.01, high field 0.72
Mobility change on finer mesh and basis: -1.6 %
Depletion charge 1.0e12 /cm2; holes: low 0.59e12, high 10.93e12 /cm2
Roughness: height 0.3 nm, correlation length 1.0 nm
Gain with one neglected effect added (low field, high field):
  375 K: 1.75, 1.08
  degenerate holes: 2.07, 1.10
  rough interface: 2.17, 1.18
  degenerate and rough: 2.13, 1.18
High-field S with self-consistent field: 42.1 meV
Oxide barrier 4.5 eV, oxide mass 0.4 m0
Oxide penetration raises high-field S by about 11.4 meV
Oxide field at the high-field point: 5.5 MV/cm
OK
```
